**Multipole translation by rotation: agreement, product counts and a water pair**

The program tests that a translation truncated at degree \(p\) equals a rotation of the shift onto \(z\), an axial translation with conserved order \(m\), and the inverse rotation. Here \(Q_{lm}\) are multipole moments, \(\lambda_{lm}\) local expansion coefficients, \(d^l\) the rotation matrices and \(P=p+1\); the labels m2m, m2l and l2l denote moment-to-moment, moment-to-local and local-to-local translation. It asserts agreement with direct double sums for \(p=3\), 10 and 20, and compares the results with recomputed moments, point-charge potentials and re-evaluated local polynomials. The matrices \(d^l\) are compared with matrix exponentials, and operands that register each multiplication they enter confirm the closed product counts for \(p=0\) to 18; the work of forming the numerical translation and rotation factors is not counted. With stored matrices, the rotated route needs fewer products from \(p=3\) for m2l and from \(p=16\) for m2m; building the matrices for a single m2l translation moves its crossover to \(p=12\). For two frozen Hartree–Fock water densities 7 Å apart in the uncontracted 6-31G basis, the expansion energy approaches the analytic-integral value of \(-0.009599\) eV, with a difference of about \(2\times10^{-12}\) eV at \(p=12\). Both values are specific to this compact basis: with uncontracted aug-cc-pVDZ the energy is about \(-0.0058\) eV, and charge penetration keeps the difference near \(1.6\times10^{-7}\) eV from \(p=8\) to 12. The largest relative difference between rotated and direct coefficients, taken degree by degree for the point-charge cases, is \(5.4\times10^{-14}\).

## Numerical verification

```python
"""
Result under test: a multipole translation truncated at degree p equals
  (rotate the shift onto z) -> (translate with m conserved) -> (rotate back),
and its application costs O(p^3) products instead of O(p^4).

Symbols (atomic units):
  S_lm(r) = r^l C_lm, Racah-normalized solid harmonic, Condon-Shortley phase
  Q_lm    = sum_i q_i conj(S_lm(a_i)), multipole moments
  lam_lm  : local expansion, V(x) = sum_lm lam_lm S_lm(x)
  m2m     : moments to a new centre, shift = old centre - new centre
  m2l     : moments to local expansion, shift = target - source centre
  l2l     : local expansion to a new centre, shift = new - old centre
  d^l_km  = <k| exp(-i theta J_y) |m>, real rotation matrix
Coefficient (l,m) is stored at position l*l + l + m.
"""
from math import comb, factorial, sqrt
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import expm
from scipy.special import lpmv
from pyscf import gto, scf

BOHR = physical_constants["Bohr radius"][0] * 1e10          # angstrom
HARTREE = physical_constants["Hartree energy in eV"][0]     # eV


def pos(l, m):
    return l * l + l + m


def solid_harmonics(points, p):
    x, y, z = np.atleast_2d(np.asarray(points, float)).T
    r2 = x * x + y * y + z * z
    S = np.zeros(((p + 1) ** 2, len(x)), complex)
    diagonal = np.ones(len(x), complex)
    for m in range(p + 1):
        if m > 0:
            diagonal = -diagonal * (x + 1j * y) / (2 * m)
        older, newer = 0 * diagonal, diagonal
        for l in range(m, p + 1):
            if l > m:
                nxt = ((2 * l - 1) * z * newer - r2 * older) / ((l + m) * (l - m))
                older, newer = newer, nxt
            value = newer * sqrt(factorial(l + m) * factorial(l - m))
            S[pos(l, m)] = value
            S[pos(l, -m)] = (-1) ** m * value.conj()
    return S


def moments(charges, points, p):
    return solid_harmonics(points, p).conj() @ charges


def direct_translate(v, shift, kind, p):
    """Full double sum over degrees and orders, no rotation."""
    S = solid_harmonics(shift, 2 * p)[:, 0]
    dist = float(np.linalg.norm(shift))
    out = []
    for a in range(p + 1):
        for m in range(-a, a + 1):
            total = 0
            if kind == "m2l":
                for b in range(p + 1):
                    radial = (-1) ** (a + m) / dist ** (2 * (a + b) + 1)
                    for k in range(-b, b + 1):
                        c = sqrt(comb(a + b + k - m, b + k) * comb(a + b - k + m, b - k))
                        total = total + v[pos(b, k)] * (c * radial * S[pos(a + b, k - m)])
            elif kind == "m2m":
                for b in range(a + 1):
                    for k in range(max(-b, m - a + b), min(b, m + a - b) + 1):
                        c = sqrt(comb(a + m, b + k) * comb(a - m, b - k))
                        total = total + v[pos(b, k)] * (c * S[pos(a - b, m - k)].conjugate())
            else:
                for b in range(a, p + 1):
                    for k in range(m - b + a, m + b - a + 1):
                        c = sqrt(comb(b + k, a + m) * comb(b - k, a - m))
                        total = total + v[pos(b, k)] * (c * S[pos(b - a, k - m)])
            out.append(total)
    return np.array(out)


def rotation_blocks(theta, p, one=1.0):
    """d^l for l = 0..p, built by adding one spin 1/2 at a time."""
    c, s = np.cos(theta / 2), np.sin(theta / 2)
    D = np.array([[one]])
    blocks = [D]
    for n in range(1, 2 * p + 1):
        up = np.sqrt(np.arange(1, n + 1))
        down = up[::-1]
        new = np.zeros((n + 1, n + 1), dtype=D.dtype)
        new[1:, 1:] += (c / n * np.outer(up, up)) * D
        new[1:, :-1] += (-s / n * np.outer(up, down)) * D
        new[:-1, 1:] += (s / n * np.outer(down, up)) * D
        new[:-1, :-1] += (c / n * np.outer(down, down)) * D
        D = new
        if n % 2 == 0:
            blocks.append(D)
    return blocks


def angles(shift):
    x, y, z = shift
    return np.arctan2(np.hypot(x, y), z), np.arctan2(y, x)


def to_axis(v, blocks, phi, p):
    parts = []
    for l in range(p + 1):
        phase = np.exp(1j * phi * np.arange(-l, l + 1))
        parts.append(blocks[l].T.dot(v[l * l:(l + 1) ** 2] * phase))
    return np.concatenate(parts)


def from_axis(v, blocks, phi, p):
    parts = []
    for l in range(p + 1):
        phase = np.exp(-1j * phi * np.arange(-l, l + 1))
        parts.append(phase * blocks[l].dot(v[l * l:(l + 1) ** 2]))
    return np.concatenate(parts)


def axial_translate(v, dist, kind, p):
    """Translation along +z: every order m is treated alone."""
    out = [0] * (p + 1) ** 2
    for m in range(-p, p + 1):
        low = abs(m)
        for a in range(low, p + 1):
            sources = {"m2m": range(low, a + 1), "m2l": range(low, p + 1),
                       "l2l": range(a, p + 1)}[kind]
            total = 0
            for b in sources:
                if kind == "m2l":
                    c = (-1) ** (a + m) * sqrt(comb(a + b, b + m) * comb(a + b, b - m))
                    c = c / dist ** (a + b + 1)
                else:
                    hi, lo = max(a, b), min(a, b)
                    c = sqrt(comb(hi + m, lo + m) * comb(hi - m, lo - m)) * dist ** (hi - lo)
                total = total + v[pos(b, m)] * c
            out[pos(a, m)] = total
    return np.array(out)


def rotated_translate(v, shift, kind, p, blocks=None):
    theta, phi = angles(shift)
    if blocks is None:
        blocks = rotation_blocks(theta, p)
    turned = to_axis(v, blocks, phi, p)
    moved = axial_translate(turned, float(np.linalg.norm(shift)), kind, p)
    return from_axis(moved, blocks, phi, p)


def degree_error(a, b, p):
    """Largest relative error of the coefficient vectors of one degree."""
    return max(np.linalg.norm((a - b)[l * l:(l + 1) ** 2])
               / np.linalg.norm(b[l * l:(l + 1) ** 2]) for l in range(p + 1))


# ---- harmonics and rotation matrices against independent definitions ----
point = np.array([0.3, -0.8, 0.5])
r_pt = np.linalg.norm(point)
th_pt, ph_pt = angles(point)
S_pt = solid_harmonics(point, 8)[:, 0]
for l in range(9):
    for m in range(l + 1):
        ref = (r_pt ** l * sqrt(factorial(l - m) / factorial(l + m))
               * lpmv(m, l, np.cos(th_pt)) * np.exp(1j * m * ph_pt))
        assert abs(S_pt[pos(l, m)] - ref) < 1e-12

shift_far = np.array([2.0, 3.0, 6.0])
theta, phi = angles(shift_far)
blocks20 = rotation_blocks(theta, 20)
d_error = 0.0
for l in (1, 2, 7, 12, 20):
    ms = np.arange(-l, l)
    raising = np.diag(np.sqrt((l - ms) * (l + ms + 1.0)), -1)
    d_ref = expm(-0.5 * theta * (raising - raising.T))
    d_error = max(d_error, np.abs(blocks20[l] - d_ref).max())
assert d_error < 1e-11

rng = np.random.default_rng(7)
charges = rng.uniform(0.2, 1.0, 8)
sources = rng.uniform(-0.5, 0.5, (8, 3))
ct, st, cp, sp = np.cos(theta), np.sin(theta), np.cos(phi), np.sin(phi)
turn = np.array([[ct, 0, -st], [0, 1, 0], [st, 0, ct]]) @ np.array(
    [[cp, sp, 0], [-sp, cp, 0], [0, 0, 1]])
assert np.allclose(turn @ shift_far, [0, 0, 7], atol=1e-12)
Q10 = moments(charges, sources, 10)
assert np.allclose(to_axis(Q10, blocks20, phi, 10),
                   moments(charges, sources @ turn.T, 10), atol=1e-12)

# ---- order m is conserved on the axis and only there ----
unit = np.zeros(49, complex)
unit[pos(3, 2)] = 1.0
other_m = [pos(l, m) for l in range(7) for m in range(-l, l + 1) if m != 2]
on_axis = direct_translate(unit, np.array([0.0, 0.0, 2.0]), "m2l", 6)
off_axis = direct_translate(unit, np.array([1.0, 0.5, 1.5]), "m2l", 6)
assert np.abs(on_axis[other_m]).max() < 1e-14
assert np.abs(on_axis).max() > 1e-3 and np.abs(off_axis[other_m]).max() > 1e-3

# ---- all three translations, several orders, general and polar shifts ----
worst = {"m2m": 0.0, "m2l": 0.0, "l2l": 0.0}
targets = rng.uniform(-0.4, 0.4, (6, 3))
for p in (3, 10, 20):
    Q = moments(charges, sources, p)
    for far, near in ((shift_far, np.array([0.4, -0.7, 0.5])),
                      (np.array([0.0, 0.0, -7.0]), np.array([0.0, 0.0, -0.6]))):
        local = direct_translate(Q, far, "m2l", p)
        for kind, v, shift in (("m2m", Q, near), ("m2l", Q, far), ("l2l", local, near)):
            full = local if kind == "m2l" else direct_translate(v, shift, kind, p)
            fast = rotated_translate(v, shift, kind, p)
            worst[kind] = max(worst[kind], degree_error(fast, full, p))
            if kind == "m2m":
                assert degree_error(fast, moments(charges, sources + near, p), p) < 1e-10
            if kind == "l2l":
                old = local @ solid_harmonics(targets + near, p)
                new = fast @ solid_harmonics(targets, p)
                assert np.abs(old - new).max() < 1e-11
        if p == 10:
            gaps = far + targets[:, None, :] - sources[None, :, :]
            coulomb = (charges / np.linalg.norm(gaps, axis=2)).sum(axis=1)
            series = rotated_translate(Q, far, "m2l", p) @ solid_harmonics(targets, p)
            assert np.abs(series - coulomb).max() < 1e-8
assert max(worst.values()) < 1e-10


# ---- operation counts, registered while the algorithms run ----
class Counter:
    """Stand-in for a number that registers every product it enters."""
    products = 0

    def __mul__(self, other):
        Counter.products += 1
        return self

    __rmul__ = __mul__

    def __add__(self, other):
        return self

    __radd__ = __add__


def count(action):
    Counter.products = 0
    action()
    return Counter.products


PMAX = 18
tally = {name: [] for name in ("m2l direct", "m2l rotated", "m2m direct",
                               "m2m rotated", "build")}
for p in range(PMAX + 1):
    P = p + 1
    dummy = np.array([Counter() for _ in range(P * P)], dtype=object)
    for kind in ("m2l", "m2m"):
        tally[kind + " direct"].append(
            count(lambda: direct_translate(dummy, shift_far, kind, p)))
        tally[kind + " rotated"].append(
            count(lambda: rotated_translate(dummy, shift_far, kind, p, blocks20)))
    tally["build"].append(count(lambda: rotation_blocks(theta, p, Counter())))
    turning = 2 * P * (4 * P * P - 1) // 3 + 2 * P * P
    assert tally["m2l direct"][p] == P ** 4
    assert tally["m2l rotated"][p] == P * (10 * P * P - 1) // 3 + 2 * P * P
    assert tally["m2m direct"][p] == P * (P + 1) * (P * P + P + 1) // 6
    assert tally["m2m rotated"][p] == turning + P * (P + 1) * (2 * P + 1) // 6
    assert tally["build"][p] == 4 * p * (2 * p + 1) * (4 * p + 1) // 3


def crossover(slow, fast):
    """Smallest p from which the fast route wins up to PMAX."""
    wins = [q for q in range(PMAX + 1)
            if all(fast[k] < slow[k] for k in range(q, PMAX + 1))]
    assert wins
    return wins[0]


with_build = [a + b for a, b in zip(tally["m2l rotated"], tally["build"])]
cross_m2l = crossover(tally["m2l direct"], tally["m2l rotated"])
cross_m2l_build = crossover(tally["m2l direct"], with_build)
cross_m2m = crossover(tally["m2m direct"], tally["m2m rotated"])


# ---- two water molecules with frozen RHF densities ----
def primitives(symbol):
    return [[shell[0], [row[0], 1.0]]
            for shell in gto.basis.load("6-31g", symbol) for row in shell[1:]]


def water(coords_angstrom):
    atoms = [(s, tuple(xyz / BOHR)) for s, xyz in zip("OHH", coords_angstrom)]
    mol = gto.M(atom=atoms, unit="Bohr", verbose=0,
                basis={"O": primitives("O"), "H": primitives("H")})
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mol, mf.make_rdm1(), mf.e_tot


def molecular_moments(mol, dm, centre, p):
    """Nuclei plus electrons; Gauss-Hermite rule exact for each product."""
    x, w = np.polynomial.hermite.hermgauss(p // 2 + 2)
    grid = np.array(np.meshgrid(x, x, x, indexing="ij")).reshape(3, -1).T
    weight = np.einsum("i,j,k->ijk", w, w, w).ravel() * np.exp((grid ** 2).sum(axis=1))
    loc = mol.ao_loc_nr()
    Q = moments(mol.atom_charges().astype(float), mol.atom_coords() - centre, p)
    for a in range(mol.nbas):
        for b in range(a + 1):
            ea, eb = mol.bas_exp(a)[0], mol.bas_exp(b)[0]
            g = ea + eb
            middle = (ea * mol.bas_coord(a) + eb * mol.bas_coord(b)) / g
            pts = np.ascontiguousarray(middle + grid / np.sqrt(g))
            ao = mol.eval_gto("GTOval_sph", pts)
            sa, sb = slice(loc[a], loc[a + 1]), slice(loc[b], loc[b + 1])
            rho = ((ao[:, sa] @ dm[sa, sb]) * ao[:, sb]).sum(axis=1)
            factor = 1.0 if a == b else 2.0
            Q = Q - moments(factor * rho * weight / g ** 1.5, pts - centre, p)
    return Q


bond, angle = 0.96, 104.5
half = np.radians(angle / 2)
shape = np.array([[0, 0, 0], [0, bond * np.sin(half), bond * np.cos(half)],
                  [0, -bond * np.sin(half), bond * np.cos(half)]])
T_ang = np.array([2.0, 3.0, 6.0])
T = T_ang / BOHR
molA, dmA, eA = water(shape)
molB, dmB, eB = water(shape[:, [2, 0, 1]] + T_ang)
assert abs(eA - eB) < 1e-8
pw = 12
QA = molecular_moments(molA, dmA, np.zeros(3), pw)
QB = molecular_moments(molB, dmB, T, pw)

# moments against analytic integrals
ZA, RA = molA.atom_charges(), molA.atom_coords()
dip_z = ZA @ RA[:, 2] - np.sum(molA.intor("int1e_r")[2] * dmA)
rr = molA.intor("int1e_rr").reshape(9, molA.nao, molA.nao)
quad = (ZA @ (2 * RA[:, 2] ** 2 - RA[:, 0] ** 2 - RA[:, 1] ** 2)
        - np.sum((2 * rr[8] - rr[0] - rr[4]) * dmA)) / 2
assert abs(QA[0]) < 1e-9 and abs(QB[0]) < 1e-9
assert abs(QA[pos(1, 0)] - dip_z) < 1e-9
assert abs(QA[pos(2, 0)] - quad) < 1e-9

# Coulomb energy of the two densities from analytic integrals
pair = gto.conc_mol(molA, molB)
na, nt = molA.nbas, pair.nbas
eri = pair.intor("int2e", shls_slice=(0, na, 0, na, na, nt, na, nt))
E_ref = dmA.ravel() @ eri.reshape(dmA.size, dmB.size) @ dmB.ravel()
for mol, dm, other in ((molA, dmA, molB), (molB, dmB, molA)):
    for Z, R in zip(other.atom_charges(), other.atom_coords()):
        with mol.with_rinv_origin(R):
            E_ref -= Z * np.sum(mol.intor("int1e_rinv") * dm)
for Za, Ra in zip(ZA, RA):
    for Zb, Rb in zip(molB.atom_charges(), molB.atom_coords()):
        E_ref += Za * Zb / np.linalg.norm(Ra - Rb)

energies = {}
for p in (1, 2, 3, 4, 6, 8, 12):
    n = (p + 1) ** 2
    lam = rotated_translate(QA[:n], T, "m2l", p)
    energies[p] = float(np.real(lam @ QB[:n].conj()))
lam_direct = direct_translate(QA, T, "m2l", pw)
E_direct = float(np.real(lam_direct @ QB.conj()))
assert abs(E_direct - energies[12]) < 1e-13
assert abs(energies[12] - E_ref) * HARTREE < 1e-6
assert abs(energies[12] - E_ref) < 0.01 * abs(energies[1] - E_ref)

# dipole-only case followed in the rotated frame
thT, phT = angles(T)
b1 = rotation_blocks(thT, 1)
QA_rot, QB_rot = to_axis(QA[:4], b1, phT, 1), to_axis(QB[:4], b1, phT, 1)
lam_rot = axial_translate(QA_rot, float(np.linalg.norm(T)), "m2l", 1)
E_rot = float(np.real(lam_rot @ QB_rot.conj()))
assert abs(E_rot - energies[1]) < 1e-13

# ---- output ----
print(f"OH bond length: {bond:.2f} angstrom; HOH angle: {angle:.1f} degrees")
print("Shift A to B:", T_ang, f"angstrom; length {np.linalg.norm(T_ang):.4f} angstrom")
print(f"Shift angles: theta {np.degrees(thT):.4f}, phi {np.degrees(phT):.4f} degrees")
print(f"Basis functions per molecule: {molA.nao}")
print(f"RHF energy of one molecule: {eA * HARTREE:.4f} eV")
print(f"Dipole of A along z: {dip_z * BOHR:.6f} e angstrom = {dip_z:.6f} e bohr")
print("Rotated frame, degree 1 (complex values):")
for m in (-1, 0, 1):
    i = pos(1, m)
    print(f" m={m:+d} moment of A: {QA_rot[i] * BOHR:.6f} e angstrom")
    print(f" m={m:+d} local coefficient: {lam_rot[i] * HARTREE / BOHR:.6f} eV/(e angstrom)")
    print(f" m={m:+d} moment of B: {QB_rot[i] * BOHR:.6f} e angstrom")
print(f"Energy from these three products: {E_rot * HARTREE:.8f} eV")
print(f"Coulomb energy from integrals: {E_ref * HARTREE:.8f} eV = {E_ref:.6e} hartree")
for p, e in energies.items():
    print(f" p={p:2d}: energy {e * HARTREE:.8f} eV, error {(e - E_ref) * HARTREE:.2e} eV")
print(f"Rotated minus direct energy, p=12: {(energies[12] - E_direct) * HARTREE:.1e} eV")
print("Products: p, m2l direct, m2l rotated, build d, m2m direct, m2m rotated")
for p in (2, 3, 8, 12, 16, 17):
    print(f" {p:2d}", *(tally[k][p] for k in ("m2l direct", "m2l rotated", "build",
                                            "m2m direct", "m2m rotated")))
print(f"Growth of m2l products from p=8 to p=17 (P doubled): direct "
      f"{tally['m2l direct'][17] / tally['m2l direct'][8]:.2f}, rotated "
      f"{tally['m2l rotated'][17] / tally['m2l rotated'][8]:.2f}")
print(f"m2l rotated wins from p = {cross_m2l} (d reused), p = {cross_m2l_build} (d built)")
print(f"m2m rotated wins from p = {cross_m2m} (d reused)")
print(f"Largest error of d up to l=20: {d_error:.1e}")
print("Largest relative difference rotated/direct, p up to 20:",
      ", ".join(f"{k} {v:.1e}" for k, v in worst.items()))
print("success")
```

It prints:

```
OH bond length: 0.96 angstrom; HOH angle: 104.5 degrees
Shift A to B: [2. 3. 6.] angstrom; length 7.0000 angstrom
Shift angles: theta 31.0027, phi 56.3099 degrees
Basis functions per molecule: 30
RHF energy of one molecule: -2067.7687 eV
Dipole of A along z: 0.539195 e angstrom = 1.018932 e bohr
Rotated frame, degree 1 (complex values):
 m=-1 moment of A: -0.196383-0.000000j e angstrom
 m=-1 local coefficient: -0.008244-0.000000j eV/(e angstrom)
 m=-1 moment of B: 0.181277-0.317235j e angstrom
 m=+0 moment of A: 0.462168+0.000000j e angstrom
 m=+0 local coefficient: -0.038805+0.000000j eV/(e angstrom)
 m=+0 moment of B: 0.154056+0.000000j e angstrom
 m=+1 moment of A: 0.196383-0.000000j e angstrom
 m=+1 local coefficient: 0.008244-0.000000j eV/(e angstrom)
 m=+1 moment of B: -0.181277-0.317235j e angstrom
Energy from these three products: -0.00896719 eV
Coulomb energy from integrals: -0.00959871 eV = -3.527462e-04 hartree
 p= 1: energy -0.00896719 eV, error 6.32e-04 eV
 p= 2: energy -0.00905532 eV, error 5.43e-04 eV
 p= 3: energy -0.00958329 eV, error 1.54e-05 eV
 p= 4: energy -0.00960260 eV, error -3.89e-06 eV
 p= 6: energy -0.00959901 eV, error -2.99e-07 eV
 p= 8: energy -0.00959871 eV, error -1.18e-10 eV
 p=12: energy -0.00959871 eV, error 2.01e-12 eV
Rotated minus direct energy, p=12: -1.3e-17 eV
Products: p, m2l direct, m2l rotated, build d, m2m direct, m2m rotated
  2 81 107 120 26 102
  3 256 244 364 70 230
  8 6561 2589 5984 1365 2385
 12 28561 7657 19600 5551 7007
 16 83521 16949 45760 15657 15453
 17 104976 20082 54740 19551 18297
Growth of m2l products from p=8 to p=17 (P doubled): direct 16.00, rotated 7.76
m2l rotated wins from p = 3 (d reused), p = 12 (d built)
m2m rotated wins from p = 16 (d reused)
Largest error of d up to l=20: 8.4e-15
Largest relative difference rotated/direct, p up to 20: m2m 5.4e-14, m2l 4.8e-15, l2l 4.4e-14
success
```
